# Hubbard repulsion from the satellite ratio of a half-filled dimer

## The problem

Two identical open-shell molecules lie face to face. Each contributes one orbital and one electron, so the pair is a half-filled Hubbard dimer. Light of wavelength 13.5 nm ionizes it from its singlet ground state. The spectrum shows a main line and, 0.80 eV higher in binding energy, a satellite. The satellite's area is 0.10 of the main line's area.

Find the hopping $t$, the ratio $U/t$ and the repulsion $U$. Then decide how far the answer can be trusted.

With the energy of an electron on an isolated site as zero, the Hamiltonian is

$$H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad t>0,\quad U>0 .$$

Emission is taken as sudden: the electron leaves before the remaining one can respond. The two sites and two spins emit with equal strength, and their intensities, not their amplitudes, are added.

## A tempting solution

**The two-electron states.** Define bonding and antibonding operators

$$g_\sigma=\frac{c_{1\sigma}+c_{2\sigma}}{\sqrt2},\qquad u_\sigma=\frac{c_{1\sigma}-c_{2\sigma}}{\sqrt2},$$

with one-electron energies $-t$ and $+t$. Let $|g^2\rangle=g^\dagger_\uparrow g^\dagger_\downarrow|0\rangle$ and $|u^2\rangle=u^\dagger_\uparrow u^\dagger_\downarrow|0\rangle$. Hopping gives them energies $-2t$ and $+2t$.

The repulsion acts on the two ionic states, in which both electrons share a site. Substituting $c_{1\sigma}=(g_\sigma+u_\sigma)/\sqrt2$ and $c_{2\sigma}=(g_\sigma-u_\sigma)/\sqrt2$ gives

$$|I_{1,2}\rangle=\tfrac12\left[\,|g^2\rangle+|u^2\rangle\pm\left(g^\dagger_\uparrow u^\dagger_\downarrow+u^\dagger_\uparrow g^\dagger_\downarrow\right)|0\rangle\right].$$

In the two-electron space the repulsion is $U(|I_1\rangle\langle I_1|+|I_2\rangle\langle I_2|)$. Its matrix elements among $|g^2\rangle$ and $|u^2\rangle$ are therefore all $U(\tfrac14+\tfrac14)=U/2$. The coupling to the mixed $gu$ state cancels between the two sites, because its sign is opposite in $I_1$ and $I_2$. What remains is

$$H=\begin{pmatrix}U/2-2t & U/2\\ U/2 & U/2+2t\end{pmatrix}.$$

Write the ground state as

$$|\psi\rangle=\cos a\,|g^2\rangle-\sin a\,|u^2\rangle .$$

**The two lines.** Removing a spin-up electron from site 1 or 2 gives, respectively,

$$c_{1\uparrow}|\psi\rangle=\frac{\cos a\,g^\dagger_\downarrow-\sin a\,u^\dagger_\downarrow}{\sqrt2}|0\rangle,\qquad
c_{2\uparrow}|\psi\rangle=\frac{\cos a\,g^\dagger_\downarrow+\sin a\,u^\dagger_\downarrow}{\sqrt2}|0\rangle .$$

Removing a spin-down electron gives the same probabilities. Each of the four operators thus contributes $\tfrac12\cos^2a$ to the bonding cation and $\tfrac12\sin^2a$ to the antibonding cation. The sums are

$$I_{\rm main}=2\cos^2a,\qquad I_{\rm sat}=2\sin^2a,\qquad r=\frac{I_{\rm sat}}{I_{\rm main}}=\tan^2a .$$

They add to 2, the number of electrons. The cation energies are $-t$ and $+t$, so the lines are $2t$ apart and $t=0.80/2=0.40$ eV.

**The tempting step.** Since $r=0.10$ looks small, treat the coupling $U/2$ in first order. The unperturbed levels are $4t$ apart, so

$$\tan a\approx\frac{U/2}{4t}=\frac{U}{8t},\qquad \frac Ut\approx8\sqrt r=8(0.3162)=2.53 .$$

This would give $U=1.01$ eV.

## Where it fails

The line positions and weights above are correct for the model. The fault is the energy denominator $4t$. To see it, apply $H$ to the column $(\cos a,-\sin a)$ without approximation. The second row reads

$$\frac U2\cos a-\left(\frac U2+2t\right)\sin a=-E_0\sin a .$$

Dividing by $\cos a$ and solving for the tangent,

$$\tan a=\frac{U/2}{U/2+2t-E_0}.$$

The denominator contains the true ground energy $E_0$. The first row, divided by $\cos a$, supplies it:

$$E_0=\frac U2-2t-\frac U2\tan a .$$

Hence the denominator is

$$\frac U2+2t-E_0=4t+\frac U2\tan a .$$

The tempting solution dropped the second term. Mixing lowers the ground state, which widens the gap to $|u^2\rangle$ and weakens the mixing. A larger $U$ is then needed to produce the same satellite. The small intensity 0.10 hides an amplitude ratio of 0.32.

The wrong answer can also be caught by putting it back. For $U/t=2.53$ the full two-state solution, derived below, gives $r=0.084$, not 0.10.

## The right solution

Insert the full denominator and multiply out:

$$\tan a\left(4t+\frac U2\tan a\right)=\frac U2
\quad\Longrightarrow\quad
4t\tan a=\frac U2\left(1-\tan^2a\right).$$

Because $U>0$ and $t>0$, the ground state has $0<\tan a<1$, as shown next. Thus $\tan a=+\sqrt r$, and

$$\boxed{\frac Ut=\frac{8\sqrt r}{1-r}},\qquad 0<r<1 .$$

To check the choice of root, solve the same equation for $\tan a$ at given $U$:

$$\tan^2a+\frac{8t}{U}\tan a-1=0,\qquad
\tan a=\frac{-4t\pm\sqrt{16t^2+U^2}}{U}.$$

The upper sign gives a positive tangent and, by the expression for $E_0$, the lower energy. It is less than 1 because $\sqrt{16t^2+U^2}<4t+U$. The energy becomes

$$E_0=\frac{U-\sqrt{U^2+16t^2}}2 .$$

This is negative. The other two-electron states are the triplet at energy 0, the odd singlet at $U$, and the upper root, which is positive. The state used is therefore the ground state of the dimer.

The inversion is unique for $U>0$: as $r$ grows from 0 to 1, the numerator of the boxed formula grows and its denominator shrinks. For $-U$ the tangent changes sign but $r$ does not. The ratio alone cannot show that the interaction is repulsive; that was given.

**Numbers.** For $r=0.10$,

$$\frac Ut=\frac{8(0.3162)}{0.90}=2.81,\qquad U=2.81(0.40\ {\rm eV})=1.12\ {\rm eV}.$$

The tempting value is the right one multiplied by $1-r$, so it is 10% too small relative to the right one. Numerical inversion using the full Fock space of the dimer also gives 2.81.

The ground energy is

$$E_0=\frac{1.124-\sqrt{1.124^2+16(0.40)^2}}2\ {\rm eV}=-0.416\ {\rm eV}.$$

Relative to ionization of an isolated site, the binding energies are

$$-t-E_0=0.016\ {\rm eV},\qquad t-E_0=0.816\ {\rm eV}.$$

With a site ionization energy of 6.0 eV, the lines lie at 6.02 and 6.82 eV. The main line is almost unshifted because the energy gained by the neutral pair, 0.416 eV, nearly cancels the 0.40 eV gained by the cation.

## Reading the result

**The splitting is not $U$.** After ionization one electron remains, and it has no partner to repel. The separation $2t$ measures its hopping. The repulsion enters the weights and the common position of the lines through the neutral ground state.

**The satellite fraction is not the ionic weight.** Each ionic state has amplitude $(\cos a-\sin a)/2$ in $|\psi\rangle$. The total ionic weight is

$$2\,\frac{(\cos a-\sin a)^2}{4}=\frac{1-\sin2a}{2}=0.21,$$

compared with $1/2$ at $U=0$. The satellite holds $r/(1+r)=0.09$ of the total intensity. These are different projections of the same state.

**Weak and strong repulsion.** For $U\ll t$, the term $\frac U2\tan a$ is negligible beside $4t$, and $r\approx(U/8t)^2$. This is where the tempting formula holds. For $U\gg t$, expanding the square root gives

$$\tan a=\sqrt{1+\frac{16t^2}{U^2}}-\frac{4t}{U}\approx1-\frac{4t}{U},\qquad r\approx1-\frac{8t}{U}.$$

The two lines approach equal strength but remain $2t$ apart. In this limit each site holds one electron. Removing one leaves the other on a definite site, which is an equal mixture of bonding and antibonding orbitals.

**Error in the measured ratio.** At fixed $t$, the logarithm of the boxed formula gives

$$\frac{d\ln U}{d\ln r}=\frac12+\frac r{1-r}=\frac{1+r}{2(1-r)}=0.61 .$$

A small relative error of 10% in $r$ thus becomes about 6% in $U$. As $r$ approaches 1 the factor diverges, and the ratio becomes a poor measure of $U$. The definition of $r$ matters too: if 0.10 were the satellite's fraction of the total area, then $r=0.10/0.90$ and $U/t=3.00$.

**Energy left with the hole.** The satellite leaves the cation 0.80 eV above its lowest state. Averaged over both lines, the excitation is $0.0909(0.80\ {\rm eV})=0.073$ eV. This energy can be released in hole relaxation, but the model has no vibrations or surroundings to receive it and so gives no relaxation rate.

## Which repulsion has been found?

Electrons on neighbouring molecules also repel. For neutral molecules this adds $V(n_1-1)(n_2-1)$. The term is zero when each site has one electron, and zero in the cation, where one factor vanishes. In an ionic state it is $(+1)(-1)V=-V$. The ionic energy therefore changes from $U$ to $U-V$, and nothing else changes.

Within this model the spectrum determines $U-V=1.12$ eV. For an illustrative $V=3.0$ eV, the on-site repulsion would be 4.12 eV. Even perfect line areas could not separate the two. The model also takes the hopping to be the same in the neutral pair and in the cation. A bond-charge integral $X=(11|12)$ changes the gap between $|g^2\rangle$ and $|u^2\rangle$ from $4t$ to $4(t-X)$ while the lines stay $2t$ apart, so the boxed formula then gives $(U-V)/(t-X)$. The size of $X$ has not been estimated.

## When the emitted waves interfere

At one emission angle, waves from the two sites have a relative phase $p$, and their amplitudes add. The difference in $p$ between the two lines is neglected; for a spacing of 0.32 nm it reaches 0.07 rad along the stacking axis, enough to move the single-angle ratio quoted below by up to about 12%. Overlap between the two orbitals is also neglected in this step. This phase includes the relative sign of the two orbitals. For stacked $\pi$ orbitals, $t>0$ means that the facing lobes have equal sign, so the two orbitals point in opposite directions and $p$ is the path phase plus $180^\circ$. The removal operator is then

$$\frac{c_{1\sigma}+e^{-ip}c_{2\sigma}}{\sqrt2}
=\frac{(1+e^{-ip})g_\sigma+(1-e^{-ip})u_\sigma}{2}.$$

The squared coefficients are $\cos^2(p/2)$ and $\sin^2(p/2)$, so the observed ratio is $r\tan^2(p/2)$. At $p=60^\circ$ it is 0.033 although $r=0.10$. A single-angle spectrum must not be put into the boxed formula without this factor.

For randomly oriented pairs most of the interference averages out in this example. An estimate with Hückel orbitals, Slater carbon functions and plane-wave outgoing electrons gives a satellite-to-main emission factor of 1.014 if the overlap $S$ of the two radical orbitals is ignored. (The value 1.011 in the numerical output takes the bonding combination as two orbitals pointing the same way; 1.014 is for oppositely pointing orbitals, as described above.) It includes the slightly different kinetic energies, 85.0 and 85.8 eV, and alone would give $r=0.099$ and $U/t=2.79$. The overlap matters more. The bonding and antibonding orbitals are normalized by $1/\sqrt{2(1+S)}$ and $1/\sqrt{2(1-S)}$, which multiplies the observed ratio by $(1+S)/(1-S)$. With the same Slater functions $S=0.032$, the factor becomes 1.08, and $r=0.092$, $U/t=2.68$. The overlap depends strongly on the orbital tails: with the carbon 2p function of the ANO basis in place of the Slater function, the same Hückel orbital gives $S=0.054$ and $U/t=2.61$. The correction to $U/t$ is thus downward, by roughly 5 to 7% in these two estimates, and other orbital tails could take it outside that range. The plane wave ignores the pull of the cation on the electron, so this is an estimate of size, not a precise correction.

## Comparison with a real radical pair

The emission estimate uses a face-to-face pair of phenalenyl radicals at a chosen spacing of 0.32 nm, one half-filled orbital per molecule. The splitting 0.80 eV and the ratio 0.10 are posed inputs, not measurements, and $t$ and $U$ have not been computed for this molecule. Two ordinary phenyl rings have filled frontier orbitals, so the half-filled formula does not apply to them.

A film breaks the assumption of identical sites. With a site-energy difference of 0.20 eV, and $t$ and $U$ held fixed, the ratio rises to 0.105 and the splitting to 0.825 eV. The boxed formula would then report $U/t=2.89$, about 3% above the true value. Because $t$ read from the wider splitting is also 3% too large, the reported $U$ would be 1.19 eV, about 6% too high.

Line broadening also biases $U/t$ upward if areas are simply divided at the midpoint. For Gaussian lines of 0.40 eV full width at half maximum, 0.93% of each line crosses the midpoint. The apparent ratio is

$$\frac{0.10(0.9907)+0.0093}{0.9907+0.10(0.0093)}=0.109,$$

which gives $U/t=2.97$, about 6% too high. The bias depends steeply on width and shape: Gaussian widths of 0.35 and 0.50 eV give 2.87 and 3.32, and Lorentzian lines only 0.20 eV wide give 4.19. Fitting both line shapes avoids the error when those shapes are known.

Two other effects are small for the posed parameters. At 300 K the triplet of the model, 0.416 eV above the ground state, has a population of $3\times10^{-7}$; the gap of the real pair, which also contains direct exchange, has not been computed. The next occupied Hückel level lies 2.5 eV below the radical orbital for a chosen coupling of 2.5 eV, well outside the 0.80 eV splitting.

Excitation of other molecular orbitals, energy loss of the outgoing electron in the film, and vibrations that localize the hole are not included. Any of them could add or move intensity near the satellite, and their size has not been estimated. Within the identical-site model, $U/t=2.81$ follows from the stated ratio; for a real film, the disorder and midpoint-cut examples alone already move the first decimal place, to 2.9 and 3.0. The numerical output below lists the main computed values. It does not include those for the orbital overlap, the phase difference, the emission factor 1.014, the apparent $U$ of unequal sites, the other line widths, the ratio 0.084 or the mean excitation 0.073 eV.

## Numbers as computed

```
input intensity ratio r = 0.10
input line splitting = 0.80 eV
U/t from closed formula = 2.8109
U/t from numerical inversion = 2.8109
U/t from weak-coupling formula = 2.530
U/t if 0.10 were fraction of total = 3.000
dlnU/dlnr at fixed t = 0.611
hopping t = 0.400 eV
effective repulsion U = 1.124 eV
mixing angle = 17.55 degrees
tan(2 angle) = 0.7027
ground energy E0 = -0.4156 eV
main line relative to site level = 0.0156 eV
satellite relative to site level = 0.8156 eV
main weight = 1.8182 electrons
satellite weight = 0.1818 electrons
ionic weight = 0.2125
input intersite V = 3.00 eV
bare U for the same spectrum = 4.124 eV
coherent ratio at phase 60 degrees = 0.0333
input site ionization energy = 6.00 eV
main binding energy = 6.016 eV
satellite binding energy = 6.816 eV
photon energy at 13.5 nm = 91.84 eV
main kinetic energy = 85.82 eV
satellite kinetic energy = 85.02 eV
input radical spacing = 0.32 nm
input carbon bond length = 0.14 nm
input Slater exponent = 1.625 inverse bohr
k times spacing, main line = 15.19
structure factor ratio sat/main = 0.9948
full emission factor sat/main = 1.0109
r corrected for emission = 0.0989
U/t corrected for emission = 2.792
input site-energy difference = 0.20 eV
splitting with unequal sites = 0.8246 eV
ratio with unequal sites = 0.1047
apparent U/t with unequal sites = 2.891
input line full width = 0.40 eV
main area beyond midpoint = 0.927 percent
ratio from midpoint cut = 0.1093
apparent U/t from midpoint cut = 2.969
singlet-triplet gap = 0.4156 eV
input temperature = 300 K
thermal triplet population = 3.13e-07
input Hueckel coupling = 2.50 eV
next occupied level below SOMO = 2.500 eV
```
